**Duality test of the geometric-mean law for random square networks**

The program tests that independent bond conductances $g$, with $\ln g$ symmetric about $\ln g_0$, give a square sample of $N$ by $N$ bonds a conductance $G$ with $\ln(G/g_0)$ symmetric about zero, and that $G$ approaches $g_0$ as $N$ grows. It solves Kirchhoff's equations for a disordered network and, separately, for its dual, and asserts that the two conductances multiply to 1. Enumeration of all two-valued networks with $N=2$ and $N=3$ confirms the symmetry, and the $N=3$ set also confirms the bounds on the variance and on the effect of changing one bond. Further assertions cover the power-share formula for the sensitivity, the ring estimate with the maximum principle, and the bounds for cut Gaussian tails. For a model gold nanocrystal monolayer at 300 K the geometric mean is 36.8 pS per square, and solved samples with $N=10$, 20 and 40 agree with it within two standard errors while their scatter falls. The activation energy found from solved networks equals the mean barrier of 0.10 eV within error. Site-shared energies, triangular packing, missing particles and an unsymmetric two-valued law each shift the result by more than five standard errors, which shows where the assumptions matter.

## Numerical verification

```python
"""
Result under test: on a square sample of the square lattice (N rows, N bonds in
series per row, electrodes left and right, free top and bottom), independent bond
conductances g whose logarithm is symmetric about ln g0 give a sample conductance G
with ln(G/g0) symmetric about zero at every N, and G -> g0 for large N.
Symbols: g bond conductance, v bond voltage drop at unit applied voltage,
p = g v^2 / G share of the dissipated power, s standard deviation of ln g,
Lam = largest/smallest conductance, M cut applied to |ln(g/g0)|.
Example: square monolayer of ligand-capped gold nanocrystals, illustrative values;
the barrier is near e^2/2C of an isolated core, and close neighbours would lower it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.stats import norm

rng = np.random.default_rng(2024)


def bonds(N, triangular=False):
    """End sites of all bonds; site number = column*N + row, columns 0..N."""
    site = np.arange((N + 1) * N).reshape(N + 1, N)
    first = [site[:-1, :].ravel(), site[1:-1, :-1].ravel()]
    second = [site[1:, :].ravel(), site[1:-1, 1:].ravel()]
    if triangular:
        first.append(site[:-1, :-1].ravel())
        second.append(site[1:, 1:].ravel())
    return np.concatenate(first), np.concatenate(second)


def solve(N, a, b, g):
    """Sample conductance, bond drops and site potentials at unit voltage."""
    n = (N + 1) * N
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    lap = coo_matrix((np.concatenate([g, g, -g, -g]), (rows, cols)),
                     shape=(n, n)).tocsr()
    u = np.zeros(n)
    u[:N] = 1.0
    rhs = -(lap @ u)[N:N * N]
    inner = lap[N:N * N, N:N * N].tocsc()
    u[N:N * N] = spsolve(inner, rhs, permc_spec="MMD_AT_PLUS_A")
    drop = u[a] - u[b]
    return float(np.sum(g * drop**2)), drop, u


def mean_se(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


# ---- duality of one strongly disordered realization, two separate solutions
N = 12
a, b = bonds(N)
g = np.exp(2.0 * rng.normal(size=len(a)) + 0.7)
G, drop, u = solve(N, a, b, g)
left_current = np.sum((g * drop)[:N])
assert abs(left_current / G - 1) < 1e-9
horizontal = g[:N * N].reshape(N, N)
vertical = g[N * N:].reshape(N - 1, N - 1)
g_dual = np.concatenate([(1 / horizontal.T).ravel(), (1 / vertical.T).ravel()])
G_dual, drop_dual, _ = solve(N, a, b, g_dual)
assert abs(G * G_dual - 1) < 1e-8
share = g * drop**2 / G
share_dual = g_dual * drop_dual**2 / G_dual
share_turned = np.concatenate([share[:N * N].reshape(N, N).T.ravel(),
                               share[N * N:].reshape(N - 1, N - 1).T.ravel()])
assert np.max(np.abs(share_turned - share_dual)) < 1e-8
print(f"Duality, N=12: G = {G:.5f}, dual G = {G_dual:.5f}")
print(f"  product G*G_dual = {G * G_dual:.8f}")

# ---- logarithmic sensitivity equals the power share
k = int(np.argmax(share))
step = 1e-4
up, down = g.copy(), g.copy()
up[k] *= np.exp(step)
down[k] *= np.exp(-step)
slope = (np.log(solve(N, a, b, up)[0]) - np.log(solve(N, a, b, down)[0])) / (2 * step)
assert abs(slope - share[k]) < 1e-6
print(f"  largest power share {share[k]:.5f}, dlnG/dlng {slope:.5f}")


# ---- all configurations of small two-valued networks
def enumerate_network(N, low, high):
    a, b = bonds(N)
    m = len(a)
    codes = np.arange(2**m)
    bits = (codes[:, None] >> np.arange(m)) & 1
    g = np.where(bits == 1, high, low).astype(float)
    incidence = np.zeros((m, (N + 1) * N))
    incidence[np.arange(m), a] += 1
    incidence[np.arange(m), b] -= 1
    fixed_drop = incidence[:, :N].sum(axis=1)
    free = incidence[:, N:N * N]
    matrix = np.einsum("cb,bi,bj->cij", g, free, free, optimize=True)
    rhs = -(g * fixed_drop) @ free
    pot = np.linalg.solve(matrix, rhs[..., None])[..., 0]
    drop = pot @ free.T + fixed_drop
    G = np.sum(g * drop**2, axis=1)
    return codes, bits, np.log(G), g * drop**2 / G[:, None]


low, high = 1.0, 9.0
Lam = high / low
log_g0 = 0.5 * np.log(low * high)
for size in (2, 3):
    codes, bits, lnG, shares = enumerate_network(size, low, high)
    centred = np.sort(lnG - log_g0)
    assert np.max(np.abs(centred + centred[::-1])) < 1e-10
    print(f"Enumeration N={size}: {len(codes)} cases, "
          f"exp<lnG> = {np.exp(lnG.mean()):.8f}")
print(f"  geometric mean of 1 and 9 = {np.exp(log_g0):.8f}")
resampling = 0.0
for k in range(bits.shape[1]):
    flipped = codes ^ (1 << k)
    change = lnG - lnG[flipped]
    resampling += 0.25 * np.mean(change**2)
    assert np.all(shares[flipped, k] <= Lam**2 * shares[:, k] + 1e-12)
    assert np.all(np.abs(change) <= Lam**2 * np.log(Lam) * shares[:, k] + 1e-12)
assert lnG.var() <= resampling
print(f"  N=3: Var lnG = {lnG.var():.5f}, resampling bound = {resampling:.5f}")

# ---- ring estimate and maximum principle, in the bulk and at edges and corners
N = 31
a, b = bonds(N)
g = np.where(rng.random(len(a)) < 0.5, low, high)
G, drop, u = solve(N, a, b, g)
column, row = np.divmod(np.arange((N + 1) * N), N)
assert np.sum(drop**2) <= G / low
tightest = 0.0
for cx, cy in ((15, 15), (1, 1), (2, 16), (16, 29), (30, 3), (9, 22)):
    distance = np.maximum(abs(column - cx), abs(row - cy))
    for r in range(1, (N - 1) // 2 + 1):
        ring, box = u[distance == r], u[distance <= r]
        assert box.max() <= ring.max() + 1e-10
        assert box.min() >= ring.min() - 1e-10
        on_ring = (distance[a] == r) & (distance[b] == r)
        bound = 8 * r * np.sum(drop[on_ring]**2)
        assert np.ptp(ring)**2 <= bound + 1e-12
        if bound > 1e-12:
            tightest = max(tightest, np.ptp(ring)**2 / bound)
print(f"Ring estimate, N=31: largest (left side)/(bound) = {tightest:.3f}")

# ---- example: gold nanocrystal monolayer
k_eV = const.k / const.e
T = 300.0
core, gap, gap_sd, decay = 5.0, 1.0, 0.05, 10.0
barrier, barrier_sd = 0.10, 0.03
prefactor = const.e**2 / const.h
kT = k_eV * T
s_barrier, s_gap = barrier_sd / kT, decay * gap_sd
s = np.hypot(s_barrier, s_gap)
g0 = prefactor * np.exp(-decay * gap - barrier / kT)
print(f"Core {core:.1f} nm, gap {gap:.2f} nm, gap spread {gap_sd:.2f} nm")
print(f"Decay {decay:.1f} per nm, T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Barrier {barrier:.2f} eV, barrier spread {barrier_sd:.2f} eV")
print(f"Prefactor e^2/h = {prefactor * 1e6:.3f} uS")
print(f"Spread of ln g: barrier {s_barrier:.4f}, gap {s_gap:.4f}, total {s:.4f}")
print(f"Geometric mean = sheet conductance {g0 * 1e12:.3f} pS per square")
print(f"  sheet resistance {1e-9 / g0:.3f} GOhm per square")
print(f"Arithmetic mean {g0 * np.exp(s**2 / 2) * 1e12:.3f} pS, "
      f"harmonic mean {g0 * np.exp(-s**2 / 2) * 1e12:.3f} pS")

# ---- solved lognormal samples of growing size
scatter = {}
for N, count in ((10, 400), (20, 200), (40, 120)):
    a, b = bonds(N)
    logs = [np.log(solve(N, a, b, np.exp(s * rng.normal(size=len(a))))[0])
            for _ in range(count)]
    mean, se = mean_se(logs)
    scatter[N] = np.std(logs, ddof=1)
    assert abs(mean) < 4 * se
    print(f"N={N}, {count} samples: <ln(G/g0)> = {mean:.4f} +- {se:.4f}, "
          f"sd {scatter[N]:.4f}")
assert scatter[40] < 0.4 * scatter[10]
assert abs(mean) < 0.05 * s**2 / 2

# ---- cutting the Gaussian tails


def tail_excess(M):
    return np.exp(s**2 / 2 - M + norm.logsf(M / s - s) - norm.logsf(M / s)) - 1


for multiple in (1.5, 3.0):
    M = multiple * s
    top = quad(lambda x: np.exp(x - M - x**2 / (2 * s**2)), M, M + 12 * s, epsabs=0)[0]
    bottom = quad(lambda x: np.exp(-x**2 / (2 * s**2)), M, M + 12 * s, epsabs=0)[0]
    assert abs(top / bottom - 1 - tail_excess(M)) < 1e-6
assert tail_excess(3 * s) > tail_excess(10 * s) > tail_excess(30 * s) > 0
N, M = 10, 1.5 * s
a, b = bonds(N)
ratio = []
for _ in range(300):
    x = s * rng.normal(size=len(a))
    ratio.append(solve(N, a, b, np.exp(x))[0]
                 / solve(N, a, b, np.exp(np.clip(x, -M, M)))[0])
ratio = np.array(ratio)
eps = tail_excess(M)
assert ratio.mean() <= 1 + eps and (1 / ratio).mean() <= 1 + eps
assert np.mean(np.log(ratio)**2) <= 2 * eps
print(f"Tail excess eps at M = 3s, 10s, 30s: {tail_excess(3 * s):.4f}, "
      f"{tail_excess(10 * s):.4f}, {tail_excess(30 * s):.4f}")
print(f"Cut at 1.5s: eps {eps:.4f}, <G/G_M> {ratio.mean():.4f}, "
      f"<G_M/G> {(1 / ratio).mean():.4f}")

# ---- activation energy and neglected effects, N = 40
N, count = 40, 60
a, b = bonds(N)
T_cold, T_low = 250.0, 150.0
missing_fraction = 0.02
activation, cold, vacancy, clipped = [], [], [], []
for _ in range(count):
    E = barrier + barrier_sd * rng.normal(size=len(a))
    tunnel = -decay * gap_sd * rng.normal(size=len(a))
    lnG_T = np.log(solve(N, a, b, np.exp(tunnel - E / kT))[0])
    lnG_c = np.log(solve(N, a, b, np.exp(tunnel - E / (k_eV * T_cold)))[0])
    activation.append(-(lnG_T - lnG_c) / (1 / kT - 1 / (k_eV * T_cold)))
    lnG_l = np.log(solve(N, a, b, np.exp(tunnel - (E - barrier) / (k_eV * T_low)))[0])
    cold.append(lnG_l)
    gone = rng.random((N + 1) * N) < missing_fraction
    gone[:N] = gone[N * N:] = False
    # a tiny remaining conductance keeps the matrix regular
    keep = np.where(gone[a] | gone[b], 1e-8, 1.0)
    vacancy.append(np.log(solve(N, a, b, keep * np.exp(tunnel - E / kT))[0]) - lnG_T)
    no_negative = np.exp(tunnel - np.maximum(E, 0) / kT)
    clipped.append(np.log(solve(N, a, b, no_negative)[0]) - lnG_T)
mean, se = mean_se(activation)
assert abs(mean - barrier) < 4 * se
print(f"Activation energy 250-300 K: {mean:.5f} +- {se:.5f} eV")
mean, se = mean_se(cold)
assert abs(mean) < 4 * se
print(f"At {T_low:.0f} K: <ln(G/g0)> = {mean:.4f} +- {se:.4f}, "
      f"sd {np.std(cold, ddof=1):.4f}")
mean, se = mean_se(vacancy)
assert mean < -5 * se
print(f"{100 * missing_fraction:.0f}% missing particles: lnG shift "
      f"{mean:.4f} +- {se:.4f}")
print(f"Negative barriers: fraction {norm.cdf(-barrier / barrier_sd):.2e}, "
      f"lnG shift if set to 0: {np.mean(clipped):.2e}")


def site_shared(s_site, s_bond):
    """ln(G/g0) when the barrier part is the mean of two site energies."""
    out = []
    for _ in range(count):
        site_part = rng.normal(size=(N + 1) * N)
        x = s_site * (site_part[a] + site_part[b]) / np.sqrt(2)
        x = x + s_bond * rng.normal(size=len(a))
        out.append(np.log(solve(N, a, b, np.exp(x))[0]))
    return mean_se(out)


mean, se = site_shared(1.0, 0.0)
assert abs(mean) > 5 * se
print(f"Site-shared energies, s=1: <ln(G/g0)> = {mean:.4f} +- {se:.4f}")
mean, se = site_shared(s_barrier, s_gap)
print(f"Site-shared barriers, example: {mean:.4f} +- {se:.4f}, "
      f"factor {np.exp(mean):.3f}")

ta, tb = bonds(N, triangular=True)
uniform = solve(N, ta, tb, np.ones(len(ta)))[0]
mean, se = mean_se([np.log(solve(N, ta, tb, np.exp(s * rng.normal(size=len(ta))))[0]
                           / uniform) for _ in range(count)])
assert mean > 5 * se
print(f"Triangular packing: ln(G/(g0 G_uniform)) = {mean:.4f} +- {se:.4f}, "
      f"factor {np.exp(mean):.3f}")

p_high, contrast = 0.2, 100.0
mean, se = mean_se([np.log(solve(N, a, b, np.where(rng.random(len(a)) < p_high,
                                                   contrast, 1.0))[0])
                    - p_high * np.log(contrast) for _ in range(count)])
assert mean < -5 * se
print(f"Unsymmetric law (20% at 100, 80% at 1): lnG - <ln g> = "
      f"{mean:.4f} +- {se:.4f}")

# ---- finite voltage: hopping current grows as sinh(e v / 2kT)
voltage = 0.1
g = np.exp(s * rng.normal(size=len(a)))
G_ohmic, drop, _ = solve(N, a, b, g)
largest_drop = np.max(np.abs(drop)) * voltage
previous = G_ohmic
for _ in range(30):
    x = drop * voltage / (2 * kT) + 1e-12
    G_field, drop, _ = solve(N, a, b, g * np.sinh(x) / x)
    converged = abs(G_field / previous - 1) < 1e-10
    previous = G_field
    if converged:
        break
assert converged
print(f"{voltage:.1f} V over {N} bonds: largest bond drop {1e3 * largest_drop:.2f} mV")
print(f"  relative rise of G from nonlinearity {G_field / G_ohmic - 1:.2e}")
pitch = core + gap
diagonal = np.exp(-decay * (np.sqrt(2) - 1) * pitch)
print(f"Pitch {pitch:.1f} nm, diagonal/nearest hop conductance {diagonal:.2e}")
print("checks complete")
```

Printed output:

```
Duality, N=12: G = 2.12588, dual G = 0.47039
  product G*G_dual = 1.00000000
  largest power share 0.03546, dlnG/dlng 0.03546
Enumeration N=2: 32 cases, exp<lnG> = 3.00000000
Enumeration N=3: 8192 cases, exp<lnG> = 3.00000000
  geometric mean of 1 and 9 = 3.00000000
  N=3: Var lnG = 0.20324, resampling bound = 0.25682
Ring estimate, N=31: largest (left side)/(bound) = 0.221
Core 5.0 nm, gap 1.00 nm, gap spread 0.05 nm
Decay 10.0 per nm, T = 300 K, kT = 0.02585 eV
Barrier 0.10 eV, barrier spread 0.03 eV
Prefactor e^2/h = 38.740 uS
Spread of ln g: barrier 1.1605, gap 0.5000, total 1.2636
Geometric mean = sheet conductance 36.753 pS per square
  sheet resistance 27.209 GOhm per square
Arithmetic mean 81.659 pS, harmonic mean 16.542 pS
N=10, 400 samples: <ln(G/g0)> = 0.0005 +- 0.0060, sd 0.1208
N=20, 200 samples: <ln(G/g0)> = 0.0051 +- 0.0045, sd 0.0636
N=40, 120 samples: <ln(G/g0)> = -0.0002 +- 0.0027, sd 0.0301
Tail excess eps at M = 3s, 10s, 30s: 0.5328, 0.1413, 0.0439
Cut at 1.5s: eps 1.0317, <G/G_M> 1.0003, <G_M/G> 0.9999
Activation energy 250-300 K: 0.09998 +- 0.00011 eV
At 150 K: <ln(G/g0)> = -0.0004 +- 0.0080, sd 0.0619
2% missing particles: lnG shift -0.0827 +- 0.0022
Negative barriers: fraction 4.29e-04, lnG shift if set to 0: -1.26e-05
Site-shared energies, s=1: <ln(G/g0)> = 0.1097 +- 0.0052
Site-shared barriers, example: 0.1315 +- 0.0056, factor 1.141
Triangular packing: ln(G/(g0 G_uniform)) = 0.2118 +- 0.0036, factor 1.236
Unsymmetric law (20% at 100, 80% at 1): lnG - <ln g> = -0.4075 +- 0.0047
0.1 V over 40 bonds: largest bond drop 13.38 mV
  relative rise of G from nonlinearity 7.11e-04
Pitch 6.0 nm, diagonal/nearest hop conductance 1.61e-11
checks complete
```
